# Why a uniform double well does not fix the Curie temperature: verification in Python

```python
# RESULT UNDER TEST: the uniform zero-temperature double well does not fix Tc.
# H = sum_i U0*(s_i^2-1)^2 + (J/2)*sum_bonds (s_i-s_j)^2, simple cubic lattice.
# s = P/P0 (reduced polarisation), U0 = barrier per cell, J = intercell coupling.
# All H have the same uniform curve. A proved upper bound on Tc is the root of
# 6*J*<s^2>_0 = kT, where <>_0 is one cell in U(s)+3*J*s^2.
# Monte Carlo (local moves plus sign clusters) locates the actual transitions.
# Energies are in meV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import ive

rng = np.random.default_rng(12345)
MEV = const.e * 1e-3
KB = const.k / MEV
U0 = 40.0
COUPLINGS = {"weak": 5.0, "strong": 20.0}
EDGE = 0.5e-9
P0 = 0.50
T_USE = 300.0


def well(s):
    q = s * s - 1.0
    return U0 * q * q


def lattice_energy(s, J):
    """Total energy from the definition, with periodic boundaries."""
    bonds = sum(((s - np.roll(s, -1, ax))**2).sum() for ax in range(3))
    return well(s).sum() + 0.5 * J * bonds


# ---- uniform curve and the rewritten Hamiltonian
for J in COUPLINGS.values():
    for value in (-1.2, 0.0, 0.4, 1.0):
        uniform = np.full((4, 4, 4), value)
        assert abs(lattice_energy(uniform, J) / 64 - well(value)) < 1e-10
    s = rng.normal(size=(4, 4, 4))
    pair = sum((s * np.roll(s, -1, ax)).sum() for ax in range(3))
    rewritten = (well(s) + 3 * J * s * s).sum() - J * pair
    assert abs(rewritten - lattice_energy(s, J)) < 1e-7

# ---- switching field of the uniform curve, from its numerical slope
grid = np.linspace(-1, 1, 20001)
max_slope = np.max(np.abs(np.gradient(well(grid), grid)))
assert abs(max_slope - 8 * U0 / (3 * np.sqrt(3))) < 1e-3 * U0
switch_field = max_slope * MEV / (P0 * EDGE**3) / 1e8


# ---- relaxed domain wall, by minimisation of a chain across the wall
def wall_energy(J):
    def energy(inner):
        chain = np.concatenate(([-1.0], inner, [1.0]))
        return well(chain).sum() + 0.5 * J * (np.diff(chain)**2).sum()
    start = np.concatenate((-np.ones(8), np.ones(8)))
    return minimize(energy, start, method="BFGS").fun


walls = {}
for name, J in COUPLINGS.items():
    walls[name] = wall_energy(J)
    two_cell = 2 * J - 4 * J**2 / (8 * U0 + 3 * J)
    assert walls[name] < 2 * J
    assert abs(walls[name] / two_cell - 1) < 0.03

# ---- four-copy orthogonal map (a reflection) used for the cumulant inequality
rotation = 0.5 * np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                           [1, -1, 1, -1], [1, -1, -1, 1]])
for _ in range(10):
    p = rng.normal(size=4)
    q = rotation @ p
    cross = ((q**2).sum()**2 - (q**4).sum()) / 2
    rotated = (q**4).sum() / 4 + 1.5 * cross + 6 * np.prod(q)
    assert abs((p**4).sum() - rotated) < 1e-10 * (1 + (p**4).sum())


def site_square(kT, stiffness):
    """<s^2> for one cell in U(s)+stiffness*s^2/2, by quadrature."""
    x = np.linspace(-4, 4, 4001)
    v = well(x) + 0.5 * stiffness * x * x
    w = np.exp(-(v - v.min()) / kT)
    return (x * x * w).sum() / w.sum()


# ---- inequalities on a four-cell ring, by direct four-fold quadrature
x = np.linspace(-2.3, 2.3, 23)
axes = np.meshgrid(x, x, x, x, indexing="ij", sparse=True)
for J, kT in ((5.0, 20.0), (20.0, 45.0), (20.0, 80.0)):
    ring_energy = sum(well(a) for a in axes) + 0.5 * J * sum(
        (axes[i] - axes[(i + 1) % 4])**2 for i in range(4))
    weight = np.exp(-ring_energy / kT)
    weight /= weight.sum()

    def moment(*cells):
        product = 1.0
        for c in cells:
            product = product * axes[c]
        return (weight * product).sum()

    for a, b, c, d in ((0, 0, 0, 0), (0, 0, 1, 2), (0, 1, 2, 3), (0, 0, 2, 2)):
        cumulant = (moment(a, b, c, d) - moment(a, b) * moment(c, d)
                    - moment(a, c) * moment(b, d) - moment(a, d) * moment(b, c))
        assert cumulant < 0
    ring_sum = sum(moment(0, j) for j in range(4))
    assert 1 / ring_sum > 1 / site_square(kT, 2 * J) - 2 * J / kT


# ---- upper bound on the ordering temperature
def bound_energy(J):
    return brentq(lambda t: 6 * J * site_square(t, 6 * J) - t, 1.0, 500.0)


bound = {name: bound_energy(J) for name, J in COUPLINGS.items()}
for J in COUPLINGS.values():
    ratios = [site_square(t, 6 * J) / t for t in np.linspace(5, 150, 30)]
    assert np.all(np.diff(ratios) < 0)
small_J = 0.9 * KB * T_USE / (6 * site_square(KB * T_USE, 0.0))
assert bound_energy(small_J) < KB * T_USE


# ---- Monte Carlo for many temperatures and replicas at once
def simulate(L, J, temperatures, replicas, steps, discard):
    n = L**3
    index = np.arange(n).reshape(L, L, L)
    forward = [np.roll(index, -1, ax).ravel() for ax in range(3)]
    backward = [np.roll(index, 1, ax).ravel() for ax in range(3)]
    parity = (np.indices((L, L, L)).sum(0) % 2).ravel()
    sublattices = [np.flatnonzero(parity == c) for c in (0, 1)]
    t = np.repeat(np.asarray(temperatures, float), replicas)
    R = len(t)
    node = np.arange(n * R).reshape(n, R)
    tails = np.tile(node.ravel(), 3)
    heads = np.concatenate([node[f] for f in forward]).ravel()
    s = rng.choice([-1.0, 1.0], size=(n, R))
    sums = np.zeros((4, R))
    for step in range(steps + discard):
        for cells in sublattices:
            old = s[cells]
            field = J * sum(s[f[cells]] for f in forward + backward)
            for _ in range(2):
                new = old + 1.2 * (rng.random(old.shape) - 0.5)
                new = np.where(rng.random(old.shape) < 0.5, new, -new)
                change = (well(new) - well(old) + 3 * J * (new * new - old * old)
                          - field * (new - old))
                chance = np.exp(-np.maximum(change, 0) / t)
                old = np.where(rng.random(old.shape) < chance, new, old)
            s[cells] = old
        products = np.concatenate([s * s[f] for f in forward])
        if step >= discard:
            m = s.mean(0)
            sq = s * s
            virial = ((4 * U0 * (sq * sq - sq) + 6 * J * sq).mean(0)
                      - 2 * J * products.sum(0) / n)
            sums += np.array([m**2, m**4, np.abs(m), virial])
        join = -np.expm1(-2 * J * np.maximum(products, 0) / t)
        active = (rng.random(products.shape) < join).ravel()
        graph = csr_matrix((np.ones(active.sum()), (tails[active], heads[active])),
                           shape=(n * R, n * R))
        count, label = connected_components(graph, directed=False)
        s *= rng.choice([-1.0, 1.0], size=count)[label].reshape(n, R)
    return (sums / steps).reshape(4, len(temperatures), replicas)


def binder(data, keep):
    m2 = data[0][:, keep].mean(1)
    m4 = data[1][:, keep].mean(1)
    return 1 - m4 / (3 * m2**2)


def crossing(small, large, temperatures, keep):
    gap = binder(large, keep) - binder(small, keep)
    assert gap[0] > 0 and gap[-1] < 0
    i = np.flatnonzero(gap > 0)[-1]
    step = temperatures[i + 1] - temperatures[i]
    return temperatures[i] + step * gap[i] / (gap[i] - gap[i + 1])


REPLICAS = 8
fractions = np.linspace(0.62, 0.82, 6)
tc, tc_error, cumulants = {}, {}, {}
scan_deviation, scan_error, single_deviation = [], [], []
for name, J in COUPLINGS.items():
    temps = fractions * bound[name]
    small = simulate(4, J, temps, REPLICAS, 1000, 100)
    large = simulate(8, J, temps, REPLICAS, 500, 80)
    for data in (small, large):
        # <s dH/ds>/kT must equal one; independent replicas give its noise.
        ratio = data[3] / temps[:, None]
        spread = np.sqrt(ratio.var(axis=1, ddof=1).mean())
        error = spread / np.sqrt(ratio.size)
        single = np.max(np.abs(ratio.mean(1) - 1))
        assert error < 0.02
        assert abs(ratio.mean() - 1) < 4 * error
        assert single < 5 * spread / np.sqrt(REPLICAS)
        scan_deviation.append(abs(ratio.mean() - 1))
        scan_error.append(error)
        single_deviation.append(single)
    everyone = np.arange(REPLICAS)
    tc[name] = crossing(small, large, temps, everyone) / KB
    left_out = np.array([crossing(small, large, temps, np.delete(everyone, r))
                         for r in everyone]) / KB
    tc_error[name] = np.sqrt((REPLICAS - 1) * np.var(left_out))
    cumulants[name] = (binder(small, everyone), binder(large, everyone))
bound_K = {name: value / KB for name, value in bound.items()}
assert all(tc[name] < bound_K[name] for name in COUPLINGS)
assert tc["strong"] - 5 * tc_error["strong"] > bound_K["weak"]

# ---- the two models at the temperature of use
kT_use = KB * T_USE
polar, chi = {}, {}
for name, J in COUPLINGS.items():
    for L in (4, 8):
        data = simulate(L, J, [kT_use], REPLICAS, 500, 80)
        polar[name, L] = data[2].mean() * P0 * 100
        chi[name, L] = data[0].mean() * L**3
J = COUPLINGS["weak"]
chi_limit = 1 / (1 / site_square(kT_use, 6 * J) - 6 * J / kT_use)
assert 0 < chi["weak", 8] < chi_limit
assert polar["weak", 8] < 0.65 * polar["weak", 4]
assert polar["strong", 8] > 0.90 * polar["strong", 4]

# ---- neglected quantum motion: one-cell mean field with kinetic energy
MASS = 4 * 16 * const.atomic_mass
SHIFT = 0.05e-9


def quantum_bound(J, mass):
    x = np.linspace(-2.5, 2.5, 300)
    dx = x[1] - x[0]
    scale = const.hbar**2 / (2 * mass * SHIFT**2 * dx**2) / MEV
    d = np.arange(300)[:, None] - np.arange(300)[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = scale * np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    levels, states = np.linalg.eigh(kinetic + np.diag(well(x) + 3 * J * x * x))
    elements = (states.T @ (x[:, None] * states))**2
    de = levels[:, None] - levels[None, :]
    close = np.abs(de) < 1e-8
    de = np.where(close, 1.0, de)

    def condition(t):
        prob = np.exp(-(levels - levels[0]) / t)
        prob /= prob.sum()
        kernel = np.where(close, prob[None, :] / t,
                          (prob[None, :] - prob[:, None]) / de)
        return 6 * J * (elements * kernel).sum() - 1
    return brentq(condition, 5.0, 200.0)


quantum = {}
for name, J in COUPLINGS.items():
    shift = quantum_bound(J, MASS) - bound[name]
    heavy_shift = quantum_bound(J, 4 * MASS) - bound[name]
    assert shift < 0 and abs(4 * heavy_shift / shift - 1) < 0.15
    quantum[name] = 100 * shift / bound[name]
mode_quantum = const.hbar * np.sqrt(8 * U0 * MEV / (MASS * SHIFT**2)) / MEV

# ---- longitudinal dipole term alone: formal self-consistent Gaussian value
# This is not an estimate of the real effect of depolarisation on Tc. At this
# permittivity the full point-dipole sum on the cubic lattice makes the stiffness
# negative at the zone boundary, so the uniform transition assumed here fails.
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
curvature = (weights * (12 * U0 * nodes**2 / 3 - 4 * U0)).sum() / weights.sum()
assert abs(curvature) < 1e-9
EPS_ELECTRONIC = 5.0
depol = P0**2 * EDGE**3 / (const.epsilon_0 * EPS_ELECTRONIC) / MEV
angle = 2 * np.pi * (np.arange(64) + 0.5) / 64
one = 2 - 2 * np.cos(angle)
laplace = one[:, None, None] + one[None, :, None] + one[None, None, :]
watson = quad(lambda u: ive(0, 2 * u)**3, 0, np.inf, limit=200)[0]
assert abs((1 / laplace).mean() / watson - 1) < 0.015
Js = COUPLINGS["strong"]
gauss_plain = 1 / (3 * (1 / (Js * laplace)).mean()) / KB
dipolar_stiffness = Js * laplace + depol * one[None, None, :] / laplace
gauss_depol = 1 / (3 * (1 / dipolar_stiffness).mean()) / KB
assert gauss_depol > gauss_plain

# ---- printed numbers
print(f"cell edge = {EDGE*1e9:.2f} nm; P0 = {P0*100:.1f} uC/cm2")
print(f"common barrier U0 = {U0:.1f} meV per cell")
print(f"barrier divided by kB = {U0/KB:.1f} K")
print(f"common uniform-switching field = {switch_field:.3f} MV/cm")
for name, J in COUPLINGS.items():
    print(f"{name}: coupling J = {J:.1f} meV")
    print(f"{name}: sharp wall = {2*J:.2f} meV per cell face")
    print(f"{name}: relaxed wall = {walls[name]:.2f} meV per cell face")
    print(f"{name}: relaxed wall = {walls[name]*MEV/EDGE**2*1e3:.2f} mJ/m2")
    print(f"{name}: <s^2>_0 at the bound = {site_square(bound[name], 6*J):.4f}")
    print(f"{name}: kT at the bound = {bound[name]:.3f} meV")
    print(f"{name}: upper bound on Tc = {bound_K[name]:.1f} K")
    print(f"{name}: simulated Tc (L=4,8) = {tc[name]:.1f} K")
    print(f"{name}: statistical error of Tc = {tc_error[name]:.1f} K")
    print(f"{name}: Tc / upper bound = {tc[name]/bound_K[name]:.3f}")
    print(f"{name}: scan T (K) =", np.round(fractions * bound_K[name], 1))
    print(f"{name}: Binder L=4 =", np.round(cumulants[name][0], 3))
    print(f"{name}: Binder L=8 =", np.round(cumulants[name][1], 3))
    print(f"{name}: mean |P| at {T_USE:.0f} K, L=4 = {polar[name, 4]:.2f} uC/cm2")
    print(f"{name}: mean |P| at {T_USE:.0f} K, L=8 = {polar[name, 8]:.2f} uC/cm2")
    print(f"{name}: quantum shift of mean-field Tc = {quantum[name]:.2f} %")
print(f"ratio of couplings = {COUPLINGS['strong']/COUPLINGS['weak']:.2f}")
print(f"ratio of simulated Tc = {tc['strong']/tc['weak']:.2f}")
print(f"J surely too weak to order at {T_USE:.0f} K = {small_J:.2f} meV")
print(f"weak, {T_USE:.0f} K: correlation sum X, L=8 = {chi['weak', 8]:.3f}")
print(f"weak, {T_USE:.0f} K: proved limit on X = {chi_limit:.3f}")
print(f"<s dH/ds>=kT: largest scan-average error = {100*max(scan_deviation):.2f} %")
print(f"<s dH/ds>=kT: largest standard error = {100*max(scan_error):.2f} %")
print(f"<s dH/ds>=kT: largest single-T error = {100*max(single_deviation):.2f} %")
print(f"mode mass = {MASS/const.atomic_mass:.0f} u; displacement = {SHIFT*1e9:.2f} nm")
print(f"mode quantum at well bottom = {mode_quantum:.2f} meV")
print(f"electronic permittivity (rough) = {EPS_ELECTRONIC:.1f}")
print(f"longitudinal depolarisation energy = {depol/2000:.3f} eV per cell")
print(f"strong: Gaussian Tc, no depolarisation = {gauss_plain:.0f} K")
print(f"strong: formal Gaussian Tc, longitudinal dipole term only = {gauss_depol:.0f} K")
print("PASS")
```

Running it gives:

```
cell edge = 0.50 nm; P0 = 50.0 uC/cm2
common barrier U0 = 40.0 meV per cell
barrier divided by kB = 464.2 K
common uniform-switching field = 1.579 MV/cm
weak: coupling J = 5.0 meV
weak: sharp wall = 10.00 meV per cell face
weak: relaxed wall = 9.69 meV per cell face
weak: relaxed wall = 6.21 mJ/m2
weak: <s^2>_0 at the bound = 0.6756
weak: kT at the bound = 20.267 meV
weak: upper bound on Tc = 235.2 K
weak: simulated Tc (L=4,8) = 188.0 K
weak: statistical error of Tc = 0.6 K
weak: Tc / upper bound = 0.799
weak: scan T (K) = [145.8 155.2 164.6 174.  183.4 192.9]
weak: Binder L=4 = [0.655 0.645 0.626 0.584 0.516 0.431]
weak: Binder L=8 = [0.665 0.664 0.66  0.65  0.58  0.362]
weak: mean |P| at 300 K, L=4 = 7.61 uC/cm2
weak: mean |P| at 300 K, L=8 = 2.62 uC/cm2
weak: quantum shift of mean-field Tc = -0.40 %
strong: coupling J = 20.0 meV
strong: sharp wall = 40.00 meV per cell face
strong: relaxed wall = 35.31 meV per cell face
strong: relaxed wall = 22.63 mJ/m2
strong: <s^2>_0 at the bound = 0.4838
strong: kT at the bound = 58.053 meV
strong: upper bound on Tc = 673.7 K
strong: simulated Tc (L=4,8) = 525.7 K
strong: statistical error of Tc = 3.6 K
strong: Tc / upper bound = 0.780
strong: scan T (K) = [417.7 444.6 471.6 498.5 525.5 552.4]
strong: Binder L=4 = [0.634 0.607 0.558 0.531 0.453 0.385]
strong: Binder L=8 = [0.663 0.659 0.651 0.599 0.455 0.249]
strong: mean |P| at 300 K, L=4 = 42.47 uC/cm2
strong: mean |P| at 300 K, L=8 = 42.60 uC/cm2
strong: quantum shift of mean-field Tc = -0.14 %
ratio of couplings = 4.00
ratio of simulated Tc = 2.80
J surely too weak to order at 300 K = 4.63 meV
weak, 300 K: correlation sum X, L=8 = 2.234
weak, 300 K: proved limit on X = 3.140
<s dH/ds>=kT: largest scan-average error = 0.47 %
<s dH/ds>=kT: largest standard error = 0.42 %
<s dH/ds>=kT: largest single-T error = 3.31 %
mode mass = 64 u; displacement = 0.05 nm
mode quantum at well bottom = 9.14 meV
electronic permittivity (rough) = 5.0
longitudinal depolarisation energy = 2.203 eV per cell
strong: Gaussian Tc, no depolarisation = 309 K
strong: formal Gaussian Tc, longitudinal dipole term only = 2174 K
PASS
```
